**Depletion charge against ferroelectric polarization**

The program examines \(w=P/(eN)\), where \(w\) is the depletion width, \(P\) the polarization, \(e\) the elementary charge and \(N\) the density of ionized donors. It asserts that this width agrees with the zero of a field summed from wide charged discs by Coulomb's law; both give 16.228 nm. It also asserts that the potential-drop formula agrees with spatial quadrature for linear and saturating dielectrics. A numerical Fermi–Dirac solution tests the thermal correction to the potential and requires the half-density point to lie within one screening length of \(w\). For a short-circuited film, the charge from voltage balance is compared with that from energy minimization, and the resulting width is 15.6 nm. Further assertions require the band bending needed for donors alone to balance \(P\) to stay below the gap in the strontium titanate example and to exceed it in silicon. The bending is about 1.3 V in the first case, with mobile electrons included. In silicon the sharp-edge formula demands about 20 V, which is not reached in equilibrium, because holes gather at the interface once the bending is near the gap and supply part of the charge. Material parameters are rough typical values, not computed properties.

## Program and output

```python
"""Depletion layer that compensates ferroelectric bound charge.
Result under test: w = P/(e N), for zero field in the ferroelectric.
P: polarization (C/m^2), N: ionized donors (m^-3), e: elementary charge,
w: depletion width. Semiconductor dielectric law: E = D/eps + b D^3.
Band bending: V = (P^2/(2 eps) + b P^4/4)/(e N).
Example: BaTiO3 film on Nb-doped SrTiO3, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

e, eps0, kB = const.e, const.epsilon_0, const.k
NM = 1e-9
P = 0.26
N = 1e26
T = 300.0
eps_r = 300.0
b_sat = 7e9
gap = 3.2
mass_ratio = 5.0
film_nm = 100.0
film_eps_r = 100.0
coercive_rough = 0.1       # MV/cm, rough size for a thin film
si_eps_r, si_gap = 11.7, 1.12
trap_density = 1e17        # trapped electrons per m^2, trial value

rho = e * N
eps = eps_r * eps0
Vt = kB * T / e
width_nm = P / rho / NM


def bending(charge, permittivity, b):
    return (charge**2 / (2 * permittivity) + b * charge**4 / 4) / rho


# Width from Coulomb's law: on-axis fields of very wide charged discs.
def disc_factor(distance_nm, radius_nm=1e6):
    return 1 - distance_nm / np.hypot(distance_nm, radius_nm)


def field_beyond_layer(trial_nm):
    point_nm = 60.0
    donors = quad(lambda x: disc_factor(point_nm - x), 0, trial_nm)[0]
    total = rho * NM * donors - P * disc_factor(point_nm)
    return total / (2 * eps0)


width_coulomb = brentq(field_beyond_layer, 1.0, 50.0)
assert abs(width_coulomb / width_nm - 1) < 1e-4  # finite disc radius


# Band bending from the field at each depth.
def bending_quadrature(layer_nm, permittivity, b):
    def field(x):
        D = rho * (layer_nm - x) * NM
        return (D / permittivity + b * D**3) * NM
    return quad(field, 0, layer_nm)[0]


V_linear = bending(P, eps, 0.0)
V_full = bending(P, eps, b_sat)
for b, value in ((0.0, V_linear), (b_sat, V_full)):
    assert abs(bending_quadrature(width_coulomb, eps, b) / value - 1) < 1e-3

# Fermi-Dirac integrals, normalized to exp(eta) in the dilute limit.
t_grid = np.linspace(0, 8, 401)
dt = t_grid[1] - t_grid[0]


def fermi_half(eta):
    y = t_grid**2 / (1 + np.exp(t_grid**2 - eta))
    return 4 / np.sqrt(np.pi) * dt * (y.sum() - 0.5 * (y[0] + y[-1]))


def fermi_three_half(eta):
    y = t_grid**4 / (1 + np.exp(t_grid**2 - eta))
    return 8 / (3 * np.sqrt(np.pi)) * dt * (y.sum() - 0.5 * (y[0] + y[-1]))


Nc = 2 * (2 * np.pi * mass_ratio * const.m_e * kB * T / const.h**2)**1.5
eta0 = brentq(lambda z: fermi_half(z) - N / Nc, -15, 15)
F0 = fermi_half(eta0)
slope = (fermi_half(eta0 + 1e-4) - fermi_half(eta0 - 1e-4)) / 2e-4
screen_nm = np.sqrt(eps * Vt * F0 / (rho * slope)) / NM


def electron_fraction(v):
    return fermi_half(eta0 - v / Vt) / F0


# Poisson equation integrated from neutral bulk towards the interface.
def mobile_profile(b):
    def rhs(s, state):
        v, D = state
        return [(D / eps + b * D**3) * NM,
                rho * NM * (1 - electron_fraction(v))]

    def reaches_interface(s, state):
        return state[1] - P
    reaches_interface.terminal = True
    v0 = 1e-4 * Vt
    run = solve_ivp(rhs, (0, 500), [v0, eps * v0 / (screen_nm * NM)],
                    events=reaches_interface, dense_output=True,
                    rtol=1e-8, atol=1e-11)
    assert run.status == 1
    end = run.t[-1]

    def depth(level):
        s = brentq(lambda q: electron_fraction(run.sol(q)[0]) - level, 0, end)
        return end - s
    return run.y[0, -1], depth(0.1), depth(0.5), depth(0.9)


thermal_shift = Vt * fermi_three_half(eta0) / F0
for b, V_sharp in ((0.0, V_linear), (b_sat, V_full)):
    V_mobile, depth10, depth50, depth90 = mobile_profile(b)
    assert abs(V_mobile - V_sharp - thermal_shift) < 1e-4
    assert abs(depth50 - width_nm) < screen_nm

# Short-circuited film: voltage balance against energy minimization.
d = film_nm * NM
eps_film = film_eps_r * eps0


def voltage_mismatch(Q):
    return (P - Q) * d / eps_film - bending(Q, eps, b_sat)


Q_short = brentq(voltage_mismatch, 0, P)


def energy_per_area(Q):
    film = d * (P - Q)**2 / (2 * eps_film)
    layer = quad(lambda D: (D**2 / (2 * eps) + b_sat * D**4 / 4) / rho,
                 0, Q)[0]
    return film + layer


best = minimize_scalar(energy_per_area, bounds=(0, P), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x / Q_short - 1) < 1e-5
V_short = bending(Q_short, eps, b_sat)
E_film = (P - Q_short) / eps_film

# Gap limits: oxide example allowed, silicon contrast not allowed.
V_si = bending(P, si_eps_r * eps0, 0.0)
si_limit_nm = np.sqrt(2 * si_eps_r * eps0 * si_gap / rho) / NM
assert abs(bending_quadrature(si_limit_nm, si_eps_r * eps0, 0)
           / si_gap - 1) < 1e-6
assert V_mobile < gap and V_si > si_gap
fermi_above_valence = gap + eta0 * Vt - V_mobile
hole_ratio = Nc / N * np.exp(-fermi_above_valence / Vt)
assert hole_ratio < 1e-6
E_peak = P / eps + b_sat * P**3


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


print("INPUTS (material values are rough)")
show("polarization", P, "C/m^2", ".2f")
show("ionized donor density", N, "m^-3", ".1e")
show("elementary charge", e, "C", ".6e")
show("temperature", T, "K", ".0f")
show("SrTiO3 relative permittivity", eps_r, "(no unit)", ".0f")
show("SrTiO3 cubic coefficient b", b_sat, "V m^5/C^3", ".1e")
show("SrTiO3 gap", gap, "eV", ".1f")
show("density-of-states mass", mass_ratio, "electron masses", ".1f")
show("film thickness", film_nm, "nm", ".0f")
show("film relative permittivity", film_eps_r, "(no unit)", ".0f")
print("MAIN RESULT")
show("donor charge density eN", rho, "C/m^3", ".4e")
show("depletion width", width_nm, "nm")
show("depletion width in metres", width_nm * NM, "m", ".4e")
show("width from Coulomb disc sum", width_coulomb, "nm")
show("uncovered donors per area", P / e, "m^-2", ".4e")
print("VOLTAGE AND FIELD, SHARP EDGE")
show("bending, linear dielectric", V_linear, "V")
show("bending, with saturation", V_full, "V")
show("peak field, linear dielectric", P / eps / 1e8, "MV/cm")
show("peak field, with saturation", E_peak / 1e8, "MV/cm")
show("neglected eps0*E relative to P", 100 * eps0 * E_peak / P, "%", ".2f")
print("MOBILE ELECTRONS, WITH SATURATION")
show("thermal voltage kT/e", Vt, "V", ".5f")
show("bulk Fermi level minus band edge", eta0 * Vt, "eV", ".4f")
show("linear screening length", screen_nm, "nm")
show("depth where n = 0.1 N", depth10, "nm")
show("depth where n = 0.5 N", depth50, "nm")
show("depth where n = 0.9 N", depth90, "nm")
show("thermal addition to bending", thermal_shift, "V", ".4f")
show("bending with mobile electrons", V_mobile, "V")
show("surface Fermi level above valence", fermi_above_valence, "eV")
show("surface holes / donors (Nv = Nc)", hole_ratio, "(no unit)", ".1e")
print("OTHER NEGLECTED EFFECTS")
show("mean donor spacing N^(-1/3)", N**(-1 / 3) / NM, "nm")
show("trial trapped electrons", trap_density, "m^-2", ".1e")
show("extra width from those traps", trap_density / N / NM, "nm")
print("SHORT-CIRCUITED FILM, SHARP EDGE, NO BUILT-IN VOLTAGE")
show("semiconductor charge", Q_short, "C/m^2", ".4f")
show("depletion width at short circuit", Q_short / rho / NM, "nm")
show("bending at short circuit", V_short, "V")
show("residual film field", E_film / 1e8, "MV/cm")
show("rough film coercive field", coercive_rough, "MV/cm", ".1f")
print("SILICON CONTRAST (linear dielectric)")
show("silicon relative permittivity", si_eps_r, "(no unit)", ".1f")
show("silicon gap", si_gap, "eV", ".2f")
show("bending if donors alone balance P", V_si, "V", ".2f")
show("width when bending equals gap", si_limit_nm, "nm")
show("charge at that width", rho * si_limit_nm * NM, "C/m^2", ".4f")
print("checks complete")
```

Running it gives:

```
INPUTS (material values are rough)
polarization: 0.26 C/m^2
ionized donor density: 1.0e+26 m^-3
elementary charge: 1.602177e-19 C
temperature: 300 K
SrTiO3 relative permittivity: 300 (no unit)
SrTiO3 cubic coefficient b: 7.0e+09 V m^5/C^3
SrTiO3 gap: 3.2 eV
density-of-states mass: 5.0 electron masses
film thickness: 100 nm
film relative permittivity: 100 (no unit)
MAIN RESULT
donor charge density eN: 1.6022e+07 C/m^3
depletion width: 16.228 nm
depletion width in metres: 1.6228e-08 m
width from Coulomb disc sum: 16.228 nm
uncovered donors per area: 1.6228e+18 m^-2
VOLTAGE AND FIELD, SHARP EDGE
bending, linear dielectric: 0.794 V
bending, with saturation: 1.293 V
peak field, linear dielectric: 0.979 MV/cm
peak field, with saturation: 2.209 MV/cm
neglected eps0*E relative to P: 0.75 %
MOBILE ELECTRONS, WITH SATURATION
thermal voltage kT/e: 0.02585 V
bulk Fermi level minus band edge: -0.0234 eV
linear screening length: 2.196 nm
depth where n = 0.1 N: 12.842 nm
depth where n = 0.5 N: 15.835 nm
depth where n = 0.9 N: 20.095 nm
thermal addition to bending: 0.0275 V
bending with mobile electrons: 1.321 V
surface Fermi level above valence: 1.856 eV
surface holes / donors (Nv = Nc): 1.9e-31 (no unit)
OTHER NEGLECTED EFFECTS
mean donor spacing N^(-1/3): 2.154 nm
trial trapped electrons: 1.0e+17 m^-2
extra width from those traps: 1.000 nm
SHORT-CIRCUITED FILM, SHARP EDGE, NO BUILT-IN VOLTAGE
semiconductor charge: 0.2497 C/m^2
depletion width at short circuit: 15.588 nm
bending at short circuit: 1.158 V
residual film field: 0.116 MV/cm
rough film coercive field: 0.1 MV/cm
SILICON CONTRAST (linear dielectric)
silicon relative permittivity: 11.7 (no unit)
silicon gap: 1.12 eV
bending if donors alone balance P: 20.36 V
width when bending equals gap: 3.806 nm
charge at that width: 0.0610 C/m^2
checks complete
```
